# Electron Sheet Density at a Metal-AlGaN-GaN Junction with a Triangular Well

## Thirty per cent of the charge is missing

An AlGaN-GaN interface carries a positive polarization charge of $1.000\times10^{-3}$ elementary charges per square angstrom. Under a 200 angstrom barrier layer covered by metal, the electron gas beside it has a density of only $6.96\times10^{-4}$ per square angstrom, or $6.96\times10^{12}$ per cm². About 30 % of the positive charge is not balanced by the gas. The balancing charge sits at the metal face of the barrier, as the net of the polarization charge there and the charge on the metal, and its amount is set by the surface barrier, the band offset, the layer thickness and the Fermi energy of the gas itself.

These numbers belong to a model junction with round parameters, not to a measured sample: surface barrier 1.3 eV, band offset 0.5 eV, dielectric constants 9 (barrier) and 10 (GaN), and electron mass 0.2. The numerical output following the text gives further digits.

## Model and conventions

The algebra uses atomic units, $\hbar=e=m_e=1$ and $4\pi\varepsilon_0=1$. The $z$ axis points from the metal into the GaN. The metal is at $z=-d$, the AlGaN fills $-d<z<0$, and the GaN fills $z>0$. The symbols are:

- $\kappa_B,\kappa_G$: dielectric constants of barrier and GaN
- $m$: electron mass in the GaN
- $\phi_b$: conduction-band edge of the barrier at the metal, measured from the Fermi level
- $\Delta$: height of the AlGaN band edge above the GaN band edge at the interface
- $n$: electrons per area
- $\varepsilon_F$: Fermi level measured from the GaN band edge at $z=0^+$

The junction is in equilibrium at zero temperature. The barrier height $\phi_b$ is fixed by the metal contact. There are no dopants, traps or fixed charges apart from polarization, and the field vanishes deep in the GaN. Electrons are confined to $z>0$ by a hard wall and interact through their mean electrostatic field; exchange and correlation are left out.

## From polarization to band bending

Let $P(z)$ be the $z$ component of the fixed polarization, spontaneous plus piezoelectric. The dielectric constants describe the additional linear response. The bound charge density is $-dP/dz$. Where $P$ steps from $P_B$ to $P_G$, its integral is the sheet charge

$$\sigma=P_B-P_G .$$

The case of interest is $\sigma>0$. In the example, $0.003-0.002=0.001$ per square angstrom. Bound charge also exists at the metal face, but the metal supplies whatever charge is needed to hold $\phi_b$ there, so it does not enter separately.

Let $U=-\varphi$ be the electrostatic potential energy of an electron, where $\varphi$ is the potential. The field is then $-\varphi'=U'$, and Gauss's law reads

$$\frac{d}{dz}\left(\kappa U'\right)=4\pi\left[\sigma\,\delta(z)-\rho(z)\right],$$

where $\rho(z)$ is the electron number density, with $\int_0^\infty\rho\,dz=n$. Integrating from $0^+$ to a point deep in the GaN, where $U'=0$, gives $-\kappa_GU'(0^+)=-4\pi n$. The band slope just inside the GaN is therefore

$$F\equiv U'(0^+)=\frac{4\pi n}{\kappa_G}.$$

Integrating across the interface gives $\kappa_GU'(0^+)-\kappa_BU'(0^-)=4\pi\sigma$, so

$$U'(0^-)=-\frac{4\pi(\sigma-n)}{\kappa_B}.$$

The barrier contains no charge, so this slope is constant through it. For $n<\sigma$ the band falls from the metal towards the interface.

Now follow the conduction-band edge, with the Fermi level as zero. It starts at $\phi_b$, changes by $d\,U'(0^-)$ across the barrier, and steps down by $\Delta$ into the GaN. There it must equal $-\varepsilon_F$:

$$\phi_b-\frac{4\pi(\sigma-n)d}{\kappa_B}-\Delta=-\varepsilon_F .$$

Moving the second term to the right and multiplying by $\kappa_B/(4\pi d)$ gives

$$n=\sigma-\gamma\,(\phi_b-\Delta+\varepsilon_F),\qquad \gamma=\frac{\kappa_B}{4\pi d}. \tag{1}$$

The quantity $\gamma$ is the capacitance per area of the barrier. Equation (1) holds for any distribution of electrons confined to the GaN, since only their total number was used.

It also locates the missing charge. The field inside the metal is zero, so Gauss's law at $z=-d$ gives a net charge $\kappa_BU'/(4\pi)=n-\sigma$ at that face. This counts the fixed polarization charge there together with the charge on the metal, but not the charge induced by the linear response, which is contained in $\kappa_B$. This net charge is negative and completes the neutrality of the junction. The polarization part alone is $-P_B$, so the charge on the metal itself, $n-\sigma+P_B$, is positive in the example.

## Fermi energy of the triangular well

Equation (1) needs a second relation between $\varepsilon_F$ and $n$. Replace the potential in the GaN by its tangent at the interface, $Fz$, with a hard wall at $z=0$:

$$-\frac{1}{2m}\psi''+Fz\,\psi=E\psi,\qquad \psi(0)=0 .$$

Rearranged, this is $\psi''=2m(Fz-E)\psi$. Introduce $\ell=(2mF)^{-1/3}$ and $s=(z-E/F)/\ell$. Since $Fz-E=F\ell s$,

$$\frac{d^2\psi}{ds^2}=2mF\ell^3\,s\,\psi=s\,\psi .$$

The solution that decays for large $z$ is the Airy function $\mathrm{Ai}(s)$. Its zeros are at $s=-a_1,-a_2,\ldots$, with $a_1=2.338$ and $a_2=4.088$. At the wall $s=-E/(F\ell)$, so $E_i=a_iF\ell$, or

$$E_i=a_i\left(\frac{F^2}{2m}\right)^{1/3}.$$

The semiclassical condition gives nearly the same number. With one hard wall and one smooth turning point, the phase integral for the lowest level is $3\pi/4$:

$$\int_0^{E/F}\!\sqrt{2m(E-Fz)}\,dz=\frac{2\sqrt{2m}}{3F}E^{3/2}=\frac{3\pi}{4}.$$

Hence $E=(9\pi/8)^{2/3}(F^2/2m)^{1/3}$, with the factor 2.320 in place of 2.338.

Motion parallel to the interface is free. In a square of side $L$ the wave vectors have spacing $2\pi/L$. With two spins, the number of states inside a circle of radius $k$ is $2\pi k^2L^2/(2\pi)^2$, or $k^2/(2\pi)$ per area. Filling up to the kinetic energy $k^2/(2m)=\varepsilon_F-E_1$ gives $n=m(\varepsilon_F-E_1)/\pi$. Therefore

$$\varepsilon_F=a_1\left(\frac{1}{2m}\right)^{1/3}\left(\frac{4\pi n}{\kappa_G}\right)^{2/3}+\frac{\pi n}{m}. \tag{2}$$

This assumes that one subband is filled, which requires $\pi n/m<E_2-E_1$ within the triangular well. The second condition is $\varepsilon_F<\Delta$. It keeps the AlGaN band edge beside the interface, at $\Delta-\varepsilon_F$ above the Fermi level, from sinking below it. This condition is cautious: confinement raises the lowest level on the barrier side above that band edge, so electrons need not collect there as soon as the condition fails.

## The closed equation and how to solve it

Insert (2) into (1) and write $x=n^{1/3}$. The terms in $n$ combine, and the result is a cubic:

$$Ax^3+Bx^2=C, \tag{3}$$

$$A=1+\frac{\pi\gamma}{m}=1+\frac{\kappa_B}{4md},\qquad
B=\gamma a_1\left(\frac{1}{2m}\right)^{1/3}\left(\frac{4\pi}{\kappa_G}\right)^{2/3},$$

$$C=\sigma-\gamma(\phi_b-\Delta).$$

For $x>0$ the left side rises steadily from zero without limit. There is one positive root if $C>0$ and none otherwise.

Newton's method is safe from the starting point $x_0=(C/A)^{1/3}$. Let $p(x)=Ax^3+Bx^2-C$. Then $p(x_0)=Bx_0^2>0$, so $x_0$ lies above the root. Since $p'>0$ and $p''=6Ax+2B>0$ for positive $x$, each tangent meets the axis between the root and the current point. The iterates

$$x_{k+1}=x_k-\frac{Ax_k^3+Bx_k^2-C}{3Ax_k^2+2Bx_k}$$

therefore descend to the root without overshooting.

For work in eV and angstrom, set $G=4\pi e^2=180.95$ eV angstrom, where $e^2$ includes the factor $1/(4\pi\varepsilon_0)$, and $T=\hbar^2/(2m)=19.05$ eV angstrom² for the mass used here. The same equations become

$$n=\sigma-\frac{\kappa_B(\phi_b-\Delta+\varepsilon_F)}{Gd},\quad F=\frac{Gn}{\kappa_G},\quad \varepsilon_F=a_1(TF^2)^{1/3}+2\pi Tn .$$

## The 200 angstrom layer

In atomic units the coefficients are $A=1.0298$, $B=0.00700$ and $C=2.243\times10^{-4}$. The root is $x=0.05799$, so $n=x^3=1.950\times10^{-4}$ per square bohr, the density quoted at the start.

The separate energies follow from $n=6.962\times10^{-4}$ per square angstrom. The slope in the GaN is

$$F=\frac{180.95\times6.962\times10^{-4}}{10}=0.01260\ \text{eV/angstrom}.$$

The lowest level is $2.338\,(19.05\times0.01260^2)^{1/3}=0.338$ eV. Dividing $n$ by the density of states, 0.008355 per eV and square angstrom, gives a filling energy of 0.083 eV. Together, $\varepsilon_F=0.421$ eV. Confinement supplies four fifths of it.

The capacitance factor is $9/(180.95\times200)=2.487\times10^{-4}$ per eV and square angstrom. Equation (1) then closes the loop:

$$n=\left[10.00-2.487\,(0.800+0.421)\right]\times10^{-4}=6.96\times10^{-4}.$$

Of the missing $3.04\times10^{-4}$, the difference $\phi_b-\Delta$ accounts for $1.99\times10^{-4}$ and the Fermi energy for $1.05\times10^{-4}$. Omitting $\varepsilon_F$ would give $8.01\times10^{-4}$, which is 15 % above the full model result.

Both conditions on the model hold: the filling energy is below the triangular-well gap of 0.253 eV, and $\varepsilon_F$ is below the offset of 0.5 eV.

The sensitivity to the surface barrier follows by differentiating (1) at fixed $\sigma$, $\Delta$ and $d$:

$$\frac{dn}{d\phi_b}=-\frac{\gamma}{1+\gamma\,\varepsilon_F'(n)},\qquad \varepsilon_F'(n)=\frac{2E_1}{3n}+\frac{\pi}{m}.$$

The first part of $\varepsilon_F'$ arises because $E_1\propto n^{2/3}$. In the example the two parts are 324 and 120 eV angstrom², so the denominator is 1.11. Raising $\phi_b$ by 0.1 eV lowers $n$ by about $2.2\times10^{-5}$ per square angstrom, or 3 %.

## Thin and thick barriers

For $\phi_b>\Delta$, the condition $C>0$ is equivalent to $d>d_c$, where

$$d_c=\frac{\kappa_B(\phi_b-\Delta)}{4\pi\sigma}.$$

In the example $d_c=9\times0.8/(180.95\times0.001)=39.8$ angstrom. In a thinner layer, the full polarization field cannot pull the GaN band edge down to the Fermi level. If $\phi_b\le\Delta$, then $C>0$ for every thickness and the model has no threshold.

In terms of $d_c$, the constant in (3) is $C=\sigma(1-d_c/d)$. Just above threshold $x$ is small, the quadratic term in (3) dominates the cubic one, and

$$n\simeq\left(\frac{C}{B}\right)^{3/2}\simeq\left[\frac{\sigma(d-d_c)}{B\,d_c}\right]^{3/2},$$

with $B$ taken at $d_c$. The density starts with zero slope because the confinement energy, proportional to $n^{2/3}$, rises steeply at small $n$. Numerical roots within a few millionths of $d_c$ give an exponent of 1.497. The law requires $x\ll B/A$. At the example's threshold, $x=B/A$ corresponds to $n\approx10^{-4}$ per square angstrom. Because $x$ is the cube root of $n$, the density must be a thousand times smaller than this before the cubic term in (3) falls to a tenth of the quadratic one. The law therefore describes only the immediate onset of the gas and is unsuitable for the 200 angstrom layer.

In the opposite limit $\gamma\to0$, and (1) gives, to first order in $1/d$,

$$n\simeq\sigma-\gamma\left[\phi_b-\Delta+\varepsilon_F(\sigma)\right].$$

At fixed $\sigma$ the gas then approaches full compensation of the polarization charge. A real strained barrier relaxes when it is thick and loses piezoelectric polarization, so this limit belongs to the model only. For the present parameters, however, the formula leaves its own range of validity. Scaling the two parts of $\varepsilon_F$ from the 200 angstrom case to $n=\sigma$ gives $0.338\,(1/0.696)^{2/3}+0.083/0.696=0.55$ eV, which exceeds $\Delta$. The triangular model thus violates its own condition $\varepsilon_F<\Delta$ before compensation is complete. Because it overestimates $\varepsilon_F$, as shown below, this does not prove that electrons would really collect in the barrier layer.

## What the triangular well gets wrong

The electrons screen the field that holds them. Let $N(z)$ be the number per area between the interface and $z$. Gauss's law gives the actual slope

$$U'(z)=\frac{4\pi}{\kappa_G}\left[n-N(z)\right]\le F .$$

Measured from its value at the interface, the mean-field potential therefore lies on or below $Fz$. By the min-max principle, none of its levels lies above the corresponding triangular-well level. Lower levels accommodate the same $n$ with a lower Fermi energy, and filling additional subbands can only lower it further. So (2) is an upper bound on the hard-wall mean-field $\varepsilon_F$ at given $n$.

The error in density has the opposite sign. At the mean-field density, $n+\gamma\varepsilon_F$ evaluated with (2) is at least $C$. This expression increases with $n$, so the root of the triangular model cannot lie above the mean-field density.

The size of the error comes from a numerical Schrödinger-Poisson solution of the entire structure. It includes many subbands and starts from the polarization profile. A thermal energy of 0.005 eV smooths the occupations. Densities are in $10^{-4}$ per square angstrom:

| $d$ (angstrom) | Equation (3) | Half field | Hard-wall reference |
|---:|---:|---:|---:|
| 60 | 1.97 | 2.30 | 2.09 |
| 100 | 4.50 | 4.89 | 4.66 |
| 200 | 6.96 | 7.25 | 7.08 |
| 300 | 7.91 | 8.12 | 8.00 |

Relative to this reference, (3) is low by 6 % at 60 angstrom and by 1.7 % at 200 angstrom. The reference is also consistent with the threshold at 39.8 angstrom: the density is $4.3\times10^{-5}$ per square angstrom at $d=44$ angstrom, but only about $10^{-11}$ at 36 angstrom. The latter value is a thermal tail that depends on the temperature and on the length of GaN included in the calculation; at zero temperature it would vanish.

In the 200 angstrom layer the relative error is smaller for the density than for the Fermi energy, because $\varepsilon_F$ enters (1) only through $\gamma\varepsilon_F$, which is a modest part of $n$ there. The reference has $\varepsilon_F=0.372$ eV, against 0.421 eV in the model. Multiplying the difference, 0.049 eV, by $\gamma$ gives $0.12\times10^{-4}$ per square angstrom, the difference between the two densities.

The reference places 92 % of the electrons in its lowest subband, whereas the triangular well predicts 100 %. At zero temperature the screened potential does not rise indefinitely; at finite temperature a thermal tail of electrons makes it keep creeping up slowly with distance. Integrating its slope by parts gives the total rise

$$U(\infty)-U(0)=\frac{4\pi}{\kappa_G}\int_0^\infty[n-N(z)]\,dz=\frac{4\pi}{\kappa_G}\int_0^\infty z\rho(z)\,dz=F\langle z\rangle,$$

where $\langle z\rangle$ is the mean electron distance from the interface. Higher bound levels must fit below this finite height. In the reference, the lowest level lies 0.294 eV and the Fermi level 0.372 eV above the band edge at the interface. The levels that hold the other 8 % of the electrons must lie below the Fermi level or within a few thermal energies of it. The second level is therefore less than 0.1 eV above the first, against 0.253 eV in the triangular well.

## The half-field variant and the hard wall

A variant of the model replaces $F$ in the well by $F/2$. The motivation is an identity for the force averaged over the electron density. Since $\rho=N'$,

$$\frac1n\int_0^\infty\rho\,U'\,dz=\frac{4\pi}{\kappa_Gn}\int_0^n(n-N)\,dN=\frac{2\pi n}{\kappa_G}=\frac F2 .$$

The identity does not make a triangular well of slope $F/2$ reproduce the lowest level, because a level depends on the potential throughout the wave function, not on the mean force alone. The variant multiplies $E_1$ by $2^{-2/3}=0.63$ at fixed $n$. In the table it overestimates the hard-wall density at all four thicknesses, by more than the full-field model underestimates it. Equation (1) must keep the full interface charge in either case.

The hard wall is itself an approximation of similar importance. When the reference lets electrons enter the 200 angstrom barrier, using the same mass there, the density rises to $7.29\times10^{-4}$ per square angstrom and $\varepsilon_F$ falls to 0.293 eV. Equation (3) is 4.5 % below this density. The half-field value, 7.25, happens to lie closer. Its low confinement energy partly imitates the effect of penetration, so this agreement should not be carried over to other offsets or masses without a new calculation.

Penetration also modifies the electrostatics. If $\rho_B(s)$ is the electron density at distance $s$ into the barrier, its charge steepens the band between itself and the interface. The additional drop is $(4\pi/\kappa_B)\int s\rho_B\,ds$, which adds

$$\frac1d\int_0^d s\,\rho_B(s)\,ds$$

to the right side of (1), with $n$ now the total density. Putting 0.293 eV into the uncorrected (1) already gives $7.28\times10^{-4}$. Nearly all of the increase therefore comes from the lower Fermi energy, and very little from the displaced charge.

For an implementation, (3) is a quick estimate when the two energy conditions hold. In the 200 angstrom example it lies within 5 % of the mean-field reference with penetration. The relative error grows towards threshold: at 60 angstrom it is 6 % against the hard-wall reference and about twice that when penetration is allowed. Exchange and correlation, absent from both references, lower $\varepsilon_F$ further and widen the gap, so these percentages are not error bounds for a real junction. A small offset, doping, trapped charge or a surface barrier that changes with $n$ calls for an extended charge balance or a full Schrödinger-Poisson solution.

## Table of computed values

```
INPUTS
polarization charge sigma = 0.001000 e/angstrom^2
polarizations: barrier 0.003, GaN 0.002 e/angstrom^2
surface barrier = 1.3 eV, band offset = 0.5 eV
dielectric constants: barrier 9.0, GaN 10.0
mass = 0.2 electron masses, thickness = 200.0 angstrom
4 pi e^2 = 180.9513 eV angstrom
hbar^2/(2m) = 19.0499 eV angstrom^2
density of states = 0.008355 per eV angstrom^2
Airy zeros (modulus) = 2.33811, 4.08795
WKB value for first zero = 2.32025
DERIVED MODEL, MAIN EXAMPLE
critical thickness = 39.790 angstrom
density if eF were zero = 8.010514e-04 per angstrom^2
sheet density n = 6.962462e-04 per angstrom^2
sheet density n = 6.9625e+12 per cm^2
sheet density n = 1.949688e-04 per bohr^2
cubic, atomic units: A=1.029766 B=0.007003 C=2.243172e-04
cubic root x = 0.057986 per bohr^(2/3)
band slope in GaN at interface = 0.012599 eV/angstrom
band slope in barrier = -0.006107 eV/angstrom
band drop across barrier = 1.2214 eV
lowest level E0 = 0.3381 eV
filling energy pi n/m = 0.0833 eV
Fermi energy eF = 0.4214 eV
gap to second level = 0.2530 eV
grid levels = 0.3381, 0.5911 eV
threshold exponent = 1.4974
SCHROEDINGER-POISSON REFERENCE, HARD WALL
thermal energy in reference = 0.005 eV
d (angstrom); n in 1e-4/angstrom^2: model, half field, reference
    60    1.9667    2.2974    2.0938
   100    4.4968    4.8925    4.6574
   200    6.9625    7.2505    7.0849
   300    7.9066    8.1212    7.9994
d (angstrom); eF in eV: model, half field, reference
    60    0.1691    0.1292    0.1538
   100    0.3064    0.2269    0.2742
   200    0.4214    0.3056    0.3722
   300    0.4627    0.3332    0.4067
main case: reference E0 = 0.2940 eV
main case: share in lowest subband = 0.9224
mean force / interface force = 0.50000
model n below reference by 1.73 %
reference n at d=36 angstrom: 1.34e-11 /angstrom^2
reference n at d=44 angstrom: 4.25e-05 /angstrom^2
penetrable barrier: n = 7.286782e-04 per angstrom^2
penetrable barrier: eF = 0.2934 eV
```
